# Antiferromagnetic Kondo Exchange from the Single-Level Anderson Model

## Replacing a charge model by an exchange coupling

A calculation for a one-electron spin memory beside a metallic lead begins with a choice. One can keep all four states of the dot (empty, spin up, spin down, doubly occupied), or keep only the spin and give it an exchange coupling $J$ to the lead electrons. The second model has half as many dot states, and it shows directly how the tunnel barrier limits the life of the stored spin. It can be used if $J$, its sign and its range of validity follow from the charge model. They do so through a Schrieffer–Wolff transformation, a unitary change of basis that removes single tunnelling events to first order in the tunnelling and keeps their second-order effect.

### The model and its regime

Let $d_\sigma$ remove an electron of spin $\sigma$ from the dot level and $c_{k\sigma}$ remove one from lead state $k$. With $n_\sigma=d^\dagger_\sigma d_\sigma$ and $n_d=n_\uparrow+n_\downarrow$, the Hamiltonian is $H=H_0+H_t$, where

$$H_0=\sum_{k\sigma}\varepsilon_k c^\dagger_{k\sigma}c_{k\sigma}+\varepsilon_d n_d+Un_\uparrow n_\downarrow, \tag{1}$$

$$H_t=\sum_{k\sigma}\left(V_k c^\dagger_{k\sigma}d_\sigma+V_k^* d^\dagger_\sigma c_{k\sigma}\right). \tag{2}$$

Energies are measured from the Fermi level. Moving the dot electron to the Fermi level costs $\Delta_0$, and adding a second electron from there costs $\Delta_2$:

$$\Delta_0=-\varepsilon_d>0,\qquad \Delta_2=\varepsilon_d+U>0. \tag{3}$$

Both being positive, the isolated dot holds one electron. The lead states kept in the model satisfy $|\varepsilon_k|<\min(\Delta_0,\Delta_2)$, so that no charge transfer is resonant. Tunnelling is weak: $|V|$ for a single lead orbital, or the level width $\Gamma$ for a continuous lead, is small compared with the charge-transfer costs $\Delta_0+\varepsilon_k$ and $\Delta_2-\varepsilon_k$. The expansion therefore fails for lead states close to an edge where one of these costs vanishes.

### Removing single tunnelling events

Take an anti-Hermitian $G$ of first order in $V_k$, so that $e^G$ is unitary. Then

$$e^GHe^{-G}=H_0+H_t+[G,H_0]+[G,H_t]+\tfrac12[G,[G,H_0]]+\dots \tag{4}$$

The first-order terms cancel if

$$[G,H_0]=-H_t. \tag{5}$$

The last term written in (4) is then $-\tfrac12[G,H_t]$, and the second-order result is

$$H^{(2)}=\tfrac12[G,H_t]. \tag{6}$$

To solve (5), separate tunnelling out of the dot according to whether the opposite spin $\bar\sigma$ is present. The energy gained by the system is $\varepsilon_k-\varepsilon_d$ if it is absent and $\varepsilon_k-\varepsilon_d-U$ if it is present:

$$[H_0,c^\dagger_{k\sigma}d_\sigma(1-n_{\bar\sigma})]=(\varepsilon_k-\varepsilon_d)\,c^\dagger_{k\sigma}d_\sigma(1-n_{\bar\sigma}),$$

$$[H_0,c^\dagger_{k\sigma}d_\sigma n_{\bar\sigma}]=(\varepsilon_k-\varepsilon_d-U)\,c^\dagger_{k\sigma}d_\sigma n_{\bar\sigma}. \tag{7}$$

Dividing each piece by its energy gives

$$G=\sum_{k\sigma}V_k\left[\frac{1-n_{\bar\sigma}}{\varepsilon_k-\varepsilon_d}+\frac{n_{\bar\sigma}}{\varepsilon_k-\varepsilon_d-U}\right]c^\dagger_{k\sigma}d_\sigma-\text{h.c.} \tag{8}$$

The minus sign before the Hermitian conjugate is needed because the conjugate operators change the energy by the opposite amount. By (7), $[H_0,G]=H_t$, which is (5).

### Projection onto one dot electron

Both $G$ and $H_t$ change $n_d$ by one. Their product changes it by $0$ or $\pm2$. Starting from $n_d=1$, a change of two is impossible, so (6) does not connect this space to the others. It does contain pair transfer between the empty and the doubly occupied dot, which the projection discards. The third-order term contains three such operators and has no matrix element within $n_d=1$. The first correction to the energies is therefore of fourth order in $V$.

Let $a$ and $b$ be eigenstates of $H_0$ with $n_d=1$, and $m$ an intermediate state with $n_d=0$ or $2$. Matrix elements of (5) give

$$G_{bm}=-\frac{(H_t)_{bm}}{E_m-E_b},\qquad G_{ma}=\frac{(H_t)_{ma}}{E_m-E_a}. \tag{9}$$

Inserting these in $\tfrac12(GH_t-H_tG)$ yields

$$H^{(2)}_{ba}=-\frac12\sum_m (H_t)_{bm}(H_t)_{ma}\left[\frac1{E_m-E_a}+\frac1{E_m-E_b}\right]. \tag{10}$$

The intermediate states are virtual: they enter through their energy cost and are not populated by a real transition.

### The path through the empty dot

The dot electron first moves to lead state $k$, and an electron from $k'$ then fills the dot. The two energy differences in (10) are $\varepsilon_k-\varepsilon_d$ and $\varepsilon_{k'}-\varepsilon_d$. Define

$$A_{kk'}=\frac{V_kV^*_{k'}}2\left[\frac1{\varepsilon_k-\varepsilon_d}+\frac1{\varepsilon_{k'}-\varepsilon_d}\right]. \tag{11}$$

The contribution is

$$H_{\rm empty}=-\sum_{kk'\sigma\sigma'}A_{kk'}\,d^\dagger_{\sigma'}c_{k'\sigma'}c^\dagger_{k\sigma}d_\sigma .$$

Moving $d_\sigma$ to the left past two lead operators gives two sign changes, hence none overall. The lead operators are then put in normal order:

$$d^\dagger_{\sigma'}c_{k'\sigma'}c^\dagger_{k\sigma}d_\sigma=d^\dagger_{\sigma'}d_\sigma\left(\delta_{kk'}\delta_{\sigma\sigma'}-c^\dagger_{k\sigma}c_{k'\sigma'}\right). \tag{12}$$

With the spin-exchanging operator

$$X_{kk'}=\sum_{\sigma\sigma'}c^\dagger_{k\sigma}c_{k'\sigma'}d^\dagger_{\sigma'}d_\sigma \tag{13}$$

and $n_d=1$, this becomes

$$H_{\rm empty}=\sum_{kk'}A_{kk'}X_{kk'}-\sum_k\frac{|V_k|^2}{\varepsilon_k-\varepsilon_d}. \tag{14}$$

### The path through the doubly occupied dot

Now an electron from $k'$ enters first, at a cost $\varepsilon_d+U-\varepsilon_{k'}$, and one of the two dot electrons leaves to $k$. Relative to the final state the cost is $\varepsilon_d+U-\varepsilon_k$. Define

$$B_{kk'}=\frac{V_kV^*_{k'}}2\left[\frac1{\varepsilon_d+U-\varepsilon_k}+\frac1{\varepsilon_d+U-\varepsilon_{k'}}\right]. \tag{15}$$

The operator order is reversed, and moving $c_{k'\sigma'}$ past two dot operators again leaves the sign unchanged:

$$c^\dagger_{k\sigma}d_\sigma d^\dagger_{\sigma'}c_{k'\sigma'}=c^\dagger_{k\sigma}c_{k'\sigma'}\left(\delta_{\sigma\sigma'}-d^\dagger_{\sigma'}d_\sigma\right). \tag{16}$$

With $N_{kk'}=\sum_\sigma c^\dagger_{k\sigma}c_{k'\sigma}$ and the minus sign of (10),

$$H_{\rm double}=\sum_{kk'}B_{kk'}\left(X_{kk'}-N_{kk'}\right). \tag{17}$$

The operator $X_{kk'}$ enters with a plus sign in both paths, multiplied by $A_{kk'}$ or $B_{kk'}$. In each case the sign comes from exchanging two fermion operators, which cancels the minus sign of second-order perturbation theory.

### Exchange and potential scattering

Write the dot spin and the lead spin operator, in units of $\hbar$, as

$$\mathbf S=\tfrac12\sum_{\gamma\delta}d^\dagger_\gamma\boldsymbol\sigma_{\gamma\delta}d_\delta,\qquad \mathbf s_{kk'}=\tfrac12\sum_{\alpha\beta}c^\dagger_{k\alpha}\boldsymbol\sigma_{\alpha\beta}c_{k'\beta}. \tag{18}$$

The Pauli matrices obey $\boldsymbol\sigma_{\alpha\beta}\cdot\boldsymbol\sigma_{\gamma\delta}=2\delta_{\alpha\delta}\delta_{\beta\gamma}-\delta_{\alpha\beta}\delta_{\gamma\delta}$. For $n_d=1$ it follows that $\mathbf S\cdot\mathbf s_{kk'}=\tfrac12X_{kk'}-\tfrac14N_{kk'}$, or

$$X_{kk'}=2\,\mathbf S\cdot\mathbf s_{kk'}+\tfrac12N_{kk'}. \tag{19}$$

Adding (14) and (17) and using (19),

$$H_{\rm eff}=H_0+\sum_{kk'}\left[J_{kk'}\,\mathbf S\cdot\mathbf s_{kk'}+W_{kk'}N_{kk'}\right]+\text{const}, \tag{20}$$

$$J_{kk'}=2(A_{kk'}+B_{kk'}),\qquad W_{kk'}=\tfrac12(A_{kk'}-B_{kk'}). \tag{21}$$

For states at the Fermi level with a common amplitude $V$, these reduce to

$$J=2|V|^2\left(\frac1{\Delta_0}+\frac1{\Delta_2}\right)=\frac{2|V|^2U}{\Delta_0\Delta_2}, \tag{22}$$

$$W=\frac{|V|^2}2\left(\frac1{\Delta_0}-\frac1{\Delta_2}\right). \tag{23}$$

Since $J>0$ multiplies $+\mathbf S\cdot\mathbf s$, antiparallel alignment lowers the energy: the exchange is antiferromagnetic. The two paths add in $J$ and subtract in $W$. At the symmetric point $\varepsilon_d=-U/2$ the potential scattering (23) vanishes and $J=8|V|^2/U$. If $U\to\infty$ at fixed $\varepsilon_d$, double occupation is forbidden but $J\to2|V|^2/\Delta_0$ survives, so the empty path alone suffices.

The sign statement needs care away from the Fermi level. Put $a_k=1/(\varepsilon_k-\varepsilon_d)+1/(\varepsilon_d+U-\varepsilon_k)$, so that $J_{kk'}=V_kV^*_{k'}(a_k+a_{k'})$. For two lead states the determinant of this matrix is $-|V_1V_2|^2(a_1-a_2)^2$. Unless $a_1=a_2$, one combination of lead states has a ferromagnetic coupling, weaker than the antiferromagnetic coupling of the other because the trace is positive. It disappears when the energy dependence of $a_k$ is neglected.

### One lead orbital: why the singlet is lower

Let the lead be a single orbital at the Fermi level, with two electrons in the whole system. In the triplet, the Pauli principle forbids both electrons from sharing an orbital, so tunnelling does nothing. The singlet with one electron on each site couples with strength $\sqrt2V$ to two states, the empty dot and the doubly occupied dot. Second-order perturbation theory lowers it by $2V^2/\Delta_0+2V^2/\Delta_2$, which is $J$. This agrees with (20), since $\mathbf S\cdot\mathbf s$ equals $\tfrac14$ in the triplet and $-\tfrac34$ in the singlet.

This case can also be solved without the expansion. Eliminating the two charge states from the $3\times3$ singlet problem gives, for the singlet–triplet gap $g$,

$$g=\frac{2V^2}{\Delta_0+g}+\frac{2V^2}{\Delta_2+g}. \tag{24}$$

Expanding the denominators to first order in $g$, and setting $g\approx J$ in the small term,

$$g\approx J\left[1-2V^2\left(\frac1{\Delta_0^2}+\frac1{\Delta_2^2}\right)\right]. \tag{25}$$

Take $U=2.0$ meV, $\varepsilon_d=-0.8$ meV and $V=0.05$ meV, so that $\Delta_0=0.8$ meV and $\Delta_2=1.2$ meV. The empty path gives $2(0.05)^2/0.8$ meV $=6.25$ µeV and the doubly occupied path $2(0.05)^2/1.2$ meV $=4.17$ µeV. Their sum is $J=10.42$ µeV, or $J/k_B=121$ mK, while $W=0.52$ µeV. Numerical diagonalization of the full two-electron problem gives a gap of 10.30 µeV. The second-order value is 1.1% above it, as (25) predicts.

### A continuous lead and the life of a stored spin

Let the lead have $\rho$ states per unit energy and spin, with constant $V$ near the Fermi level. With $\Gamma=\pi\rho|V|^2$, equation (22) becomes

$$\rho J=\frac{2\Gamma}\pi\left(\frac1{\Delta_0}+\frac1{\Delta_2}\right). \tag{26}$$

The part of the exchange that turns the dot spin from up to down is $(J/2)S^-c^\dagger_{k\uparrow}c_{k'\downarrow}$. At zero magnetic field the lead electron keeps its energy, and Fermi's golden rule gives

$$w=\frac{2\pi}\hbar\left(\frac{\rho J}2\right)^2\int d\varepsilon\,f(1-f)=\frac{\pi}{2\hbar}(\rho J)^2k_BT. \tag{27}$$

Here $f$ is the Fermi function, and the integral equals $k_BT$ because $f(1-f)=-k_BT\,df/d\varepsilon$. The reverse rate is the same, so the polarization decays at $2w$:

$$\frac1{T_1}=\frac\pi\hbar(\rho J)^2k_BT. \tag{28}$$

Keep the same dot at $T=0.1$ K, where $k_BT=8.62$ µeV. For an open barrier with $\Gamma=20$ µeV, (26) gives $\rho J=(2\times0.020/\pi)(1/0.8+1/1.2)=0.0265$, and (28) gives $T_1\approx35$ ns. Closing the barrier to $\Gamma=0.02$ µeV, with the level and temperature held fixed, divides $\rho J$ by $10^3$ and multiplies $T_1$ by $10^6$, to about 35 ms. Within this model $T_1\propto\Gamma^{-2}$ at lowest order.

### Where the lowest order fails

The exchange itself has corrections from virtual lead states. Consider an electron at the Fermi level that scatters to an empty state at energy $D$ and back. This contributes $-(J^2/D)(\mathbf S\cdot\mathbf s)^2$. For two spins one half, $(\mathbf S\cdot\mathbf s)^2=\tfrac3{16}-\tfrac12\mathbf S\cdot\mathbf s$, so $J$ rises by $J^2/2D$. A filled state at $-D$ contributes equally, since the particle–hole exchange $c_\uparrow\to c^\dagger_\downarrow$, $c_\downarrow\to-c^\dagger_\uparrow$ leaves the lead spin operator unchanged. Potential scattering adds cross terms of order $JW/D$, which have opposite signs at the two edges and cancel in the sum. Removing a shell of width $\delta D$ at both band edges, with $\rho\,\delta D$ states in each, gives $\delta J=\rho J^2\,\delta D/D$. Integrating from $D$ down to an energy $E$,

$$\rho J(E)=\frac{\rho J}{1-\rho J\ln(D/E)}. \tag{29}$$

With $J$ taken as constant, let $D=\Delta_0$, the outer limit set after (3), and $E=k_BT$. For the open barrier the logarithm is $\ln(0.8/0.00862)=4.53$, and $J$ grows by a factor 1.14. The relaxation rate (28) grows by 1.29, which shortens $T_1$ from 35 ns to about 27 ns. This is a leading-logarithm estimate with an approximate cutoff; doubling or halving $D$ changes $J$ by about 2%. Fourth-order perturbation theory in $V$ for (1) and (2), which keeps the energy dependence of the couplings, corresponds to a smaller effective cutoff: about 0.35 meV for a band ending at $\pm0.8$ meV and about 0.6 meV for a wide band. The growth factor is then 1.11 to 1.13 and $T_1$ is 27 to 28 ns.

The denominator of (29) vanishes at $k_BT_K\sim D\,e^{-1/\rho J}$, the Kondo scale, near and below which the spin can no longer be treated as weakly coupled. For the open barrier $T_K$ is negligible, of order $10^{-16}$ K. The estimate reaches 0.1 K at $\Gamma\approx0.17$ meV, or at 0.19 meV if the prefactor $D$ is replaced by $\sqrt{\Gamma U/2}$. There $\Gamma/\Delta_0$ is about 0.2 and the second-order result is itself becoming doubtful.

Heating causes a different failure. The dot electron can really leave, at the golden-rule rate $2\Gamma/\hbar$ times the probability that a lead state at $\varepsilon_d$ is empty:

$$w_{\rm loss}\approx\frac{2\Gamma}\hbar e^{-\Delta_0/k_BT}. \tag{30}$$

For the closed barrier at 0.1 K this is about $3\times10^{-33}$ s$^{-1}$, against an exchange relaxation rate of 29 s$^{-1}$. At 1 K, (28) gives an exchange rate of about 290 s$^{-1}$, but the loss rate is about 5600 s$^{-1}$. The spin-only model then misses the faster process, although $\Gamma$ is tiny.

### Comparison with a real dot

The parameters are rough values for a gate-defined semiconductor quantum dot, where charging energies of a few meV, temperatures near 0.1 K and widely tunable barriers are typical. Real dots have more than one orbital. Suppose a second orbital lies 1.0 meV higher, has the same tunnel amplitude and charging energy, and has a ferromagnetic exchange of 0.2 meV with the first. An added electron then costs $E_T=2.15$ meV in the triplet and $E_S=2.35$ meV in the singlet. The projectors on these states contain $+\mathbf S\cdot\mathbf s$ and $-\mathbf S\cdot\mathbf s$, so, to second order in the tunnelling, $J$ changes by $-|V|^2(1/E_T-1/E_S)$, or about $-1\%$ for these assumed values. The size depends strongly on them. Twice the tunnel amplitude gives about $-4\%$. In an unscreened two-dimensional parabolic dot, the first-order Coulomb integrals between the lowest orbital and the next are $3U/4$ (direct) and $U/4$ (exchange); then $E_T=1.2$ meV, $E_S=2.2$ meV, and the same formula gives about $-9\%$. A magnetic field can matter more for the use of (28), which was derived at zero field. When the dot spin flips, the lead electron must supply or absorb the Zeeman energy $E_Z$, and the golden rule then multiplies (28) by $(x/2)\coth(x/2)$ with $x=E_Z/k_BT$. At $x=1$ the rate is 8% higher; at 0.1 K this is reached at 74 mT for a $g$-factor of 2, as in silicon, and at about 340 mT for $|g|\approx0.44$, as in GaAs. For $x\gg1$ it grows in proportion to the field, as long as $E_Z$ stays well below $\Delta_0$ and $\Delta_2$. Hyperfine and spin–orbit relaxation are absent from the model, so 35 ms describes the exchange channel of the closed dot and is not a prediction of its total spin lifetime.
